# Heat-diffusion time in a 10 nm hafnia film during rapid annealing

## Problem

A doped hafnia film of thickness $L=10$ nm lies between two nitride electrodes on a silicon wafer. It is heated at $r=100$ K/s and held at $T_a=873$ K for 20 s to crystallize it. Take a film conductivity $\kappa=1$ W/(m K) and a volume $V=0.034$ nm³ per HfO₂ unit, both rough typical values.

1. How long does heat take to diffuse across the film, and for which conductivities is that time below 1 ns?
2. How much annealing time would be lost if the film started at 300 K and its base were suddenly brought to 873 K?
3. Could heat diffusion inside the film limit crystallization if the crystallization kinetics were much faster?
4. Do the contacts, the lamp, the heat of crystallization or the wafer change the answer?

For the kinetics use the first-order model $dX/dt=k(T)(1-X)$, where $X$ is the crystallized fraction. The rate is $k=\nu e^{-E/T}$, with round model parameters $E=2$ eV and $\nu=10^{12}$ s⁻¹.

The algebra uses atomic units with $k_B=1$, so temperature is an energy. In numerical work $E/T$ becomes $E/(k_BT)$.

## Solution

### 1. The diffusion time

Let $x$ run from the base, $x=0$, to the top, $x=L$. The film is far wider than it is thick, so heat is taken to flow along $x$. Fourier's law gives the heat flux $j=-\kappa\,\partial T/\partial x$. With $C$ the heat capacity per volume, energy balance in a thin slice is $C\,\partial T/\partial t=-\partial j/\partial x$. For constant $\kappa$ and $C$,

$$\frac{\partial T}{\partial t}=D\,\frac{\partial^2T}{\partial x^2},\qquad D=\frac{\kappa}{C}.$$

Each atom has three vibrational directions, and a classical harmonic vibration has mean energy $T$. Three atoms per formula unit therefore hold energy $9T$ in the volume $V$, so $C=9/V$. Restoring $k_B$ gives

$$C=\frac{9k_B}{V}=3.65\ \text{MJ/(m}^3\text{ K)},\qquad D=274\ \text{nm}^2/\text{ns},\qquad \frac{L^2}{D}=\frac{100}{274}\ \text{ns}=0.37\ \text{ns}.$$

This is a scale. To learn how completely the film has settled, hold its base at $T_a$ from $t=0$ and insulate its top. Let the film start at $T_0=300$ K, and write $T=T_a-\Delta T\,\theta(x,t)$ with $\Delta T=T_a-T_0=573$ K. Then $\theta$ obeys the same diffusion equation, with

$$\theta(0,t)=0,\qquad \frac{\partial\theta}{\partial x}(L,t)=0,\qquad \theta(x,0)=1.$$

A product solution $\sin(qx)\,e^{-Dq^2t}$ satisfies the equation and vanishes at the base. Zero flux at the top requires $\cos(qL)=0$, so $q_n=(2n+1)\pi/(2L)$ with $n=0,1,2,\dots$ The decay rates are

$$Dq_n^2=\frac{(2n+1)^2}{\tau},\qquad \tau=\frac{4L^2}{\pi^2D}=0.148\ \text{ns}.$$

The sines are orthogonal on $0<x<L$, and the integral of each square is $L/2$. The coefficient of mode $n$ in the initial value 1 is therefore

$$b_n=\frac{2}{L}\int_0^L\sin(q_nx)\,dx=\frac{2}{Lq_n}\left[1-\cos(q_nL)\right]=\frac{4}{(2n+1)\pi}.$$

At the top $\sin(q_nL)=(-1)^n$, hence

$$\theta(L,t)=\sum_{n=0}^{\infty}\frac{4}{\pi}\frac{(-1)^n}{2n+1}\,e^{-(2n+1)^2t/\tau}.$$

The second term decays nine times faster than the first, so the first soon suffices. Its sine is largest at $x=L$, which makes the top the last place to settle. Setting $(4/\pi)e^{-t/\tau}=0.01$ gives the 99 % settling time

$$t_{99}=\tau\ln\frac{400}{\pi}=4.85\,\tau=0.72\ \text{ns}.$$

After 1 ns the top is still 0.85 K below 873 K.

If both faces are insulated, heat is merely redistributed inside the film. The slowest non-uniform mode is then $\cos(\pi x/L)$, and its decay time is $L^2/(\pi^2D)=0.037$ ns. This is internal equilibration in the strict sense. The longer time $\tau$ includes the supply of heat through the base.

With $L$ and $C$ held fixed, all these times vary as $1/\kappa$:

| $\kappa$, W/(m K) | $L^2/D$, ns | $t_{99}$, ns |
|---:|---:|---:|
| 0.5 | 0.73 | 1.44 |
| 1.0 | 0.37 | 0.72 |
| 2.0 | 0.18 | 0.36 |

The scale $L^2/D$ is below 1 ns if $\kappa$ exceeds 0.37 W/(m K). For 99 % settling within 1 ns, $\kappa$ must exceed 0.72 W/(m K). "Below one nanosecond" thus depends on the conductivity and on the chosen degree of settling.

**Two assumptions.** The first is the classical heat capacity. A quantum vibration of energy $\omega$ has thermal energy $\omega/(e^{\omega/T}-1)$. Differentiating with respect to $T$ gives its heat capacity, $y^2e^y/(e^y-1)^2$ with $y=\omega/T$. For a representative $\omega=0.05$ eV at 873 K this is 0.96 of the classical value 1, which shortens the decay time $\tau$ near that temperature by about 4 % at fixed $\kappa$. At 300 K the ratio is only 0.74, so for a film that starts there $t_{99}$ shortens slightly more, by about 6 %. This is the harmonic correction for one representative mode. Anharmonicity and thermal expansion act the other way, and the measured heat capacity of HfO₂ near 873 K lies a few per cent above $9k_B$ per formula unit. For the real film $C=9k_B/V$ is therefore uncertain by several per cent in either direction.

The second is Fourier's law. Picture heat carriers of speed $v$ making random flights of mean length $\ell$, with exponentially distributed lengths. The mean square length is $2\ell^2$, and the mean square direction cosine is $1/3$, so each flight adds $2\ell^2/3$ to $\langle x^2\rangle$. It lasts $\ell/v$ on average. Comparison with $\langle x^2\rangle=2Dt$ gives $D=v\ell/3$. For a rough sound speed of 4 nm/ps, $\ell=3D/v=0.2$ nm. This is about an atomic spacing, so the particle picture is only nominal. It also lets every vibration carry heat at the speed of sound. If only the three acoustic modes of a crystal cell with four formula units did so, the same $\kappa$ would require $\ell\approx2.5$ nm, a quarter of the film thickness. Fourier's law is therefore an approximation here, and $\kappa$ is best read as an effective value for the film.

### 2. The annealing time lost

A short diffusion time has to be translated into its effect on crystallization. Integrating the first-order law from $X=0$ gives

$$1-X=\exp\left[-\int_0^t k(T(t'))\,dt'\right].$$

The crystallized fraction at a given depth thus depends on the accumulated $\int k\,dt$. Compared with a film at $T_a$ from the start, the time lost at the top is

$$t_{\text{lost}}=\int_0^\infty\left[1-\frac{k(T)}{k(T_a)}\right]dt.$$

The rate ratio contains

$$\frac1T-\frac1{T_a}=\frac{T_a-T}{T\,T_a}\approx\frac{\Delta T\,\theta}{T_a^2},$$

where the last step needs small $\theta$. Hence $k(T)/k(T_a)\approx e^{-a\theta}$, with

$$a=\frac{E\,\Delta T}{T_a^2}\;\longrightarrow\;\frac{E\,\Delta T}{k_BT_a^2}=17.45.$$

Because $a$ is large, the rate is negligible until $\theta$ has fallen to a few times $1/a$. Before that the integrand is close to 1 whatever the precise form of $\theta$. The approximation is therefore needed where $\theta$ is small and its first mode dominates.

Put $u=a\theta=(4a/\pi)e^{-t/\tau}$, so that $dt=-\tau\,du/u$. With $u_0=4a/\pi$, integration by parts gives

$$t_{\text{lost}}\approx\tau\int_0^{u_0}\frac{1-e^{-u}}{u}\,du
=\tau\left[(1-e^{-u_0})\ln u_0-\int_0^{u_0}e^{-u}\ln u\,du\right].$$

The boundary term at $u=0$ vanishes because $(1-e^{-u})\ln u$ behaves there as $u\ln u$. For large $u_0$ the exponential $e^{-u_0}$ can be dropped and the last integral tends to $-\gamma$, where $\gamma=0.577$ is Euler's constant. Thus

$$t_{\text{lost}}\approx\tau\left(\ln\frac{4a}{\pi}+\gamma\right)=0.148\,(3.10+0.58)\ \text{ns}=0.545\ \text{ns}.$$

A numerical integration with the film divided into 200 slices and the full Arrhenius rate gives 0.550 ns. The difference comes from the linearized exponent. To next order,

$$\frac1T-\frac1{T_a}\approx\frac{\Delta T\,\theta}{T_a^2}(1+b\theta),\qquad b=\frac{\Delta T}{T_a}=0.66.$$

Expanding the exponential in the small extra term, and using $dt=-\tau\,d\theta/\theta$, adds

$$\tau\int_0^\infty ab\,\theta\,e^{-a\theta}\,d\theta=\frac{\tau b}{a}=0.006\ \text{ns}.$$

The upper limit is extended to infinity because the integrand is already negligible at $\theta=4/\pi$.

The loss is $2.8\times10^{-11}$ of the 20 s hold. A stricter comparison is with the crystallization time of the model at 873 K, $1/k=0.35$ s. The lost time is about $1.6\times10^{-9}$ of that.

### 3. Faster kinetics

A large $k(T_a)$ does not by itself make the nanosecond delay important, because a film with faster kinetics crystallizes earlier in the ramp, at a lower temperature. During the ramp $dT/dt=r$ and

$$\frac{dX}{dt}=k\,e^{-\Phi},\qquad \Phi=\int k\,dt.$$

At the maximum of this rate its derivative vanishes:

$$\left(\frac{dk}{dt}-k^2\right)e^{-\Phi}=0.$$

Since $dk/dt=r\,dk/dT=kEr/T^2$, the rate constant at the peak temperature $T_p$ is

$$k_p=\frac{Er}{T_p^2}.$$

The prefactor enters through $T_p$ alone. To see its effect, let the ramp continue past 873 K instead of stopping there. Numerical integration puts the peak at 875 K for $\nu=10^{12}$ s⁻¹, and the rise of $X$ from 10 % to 90 % takes 0.91 s. With $\nu$ a hundred times larger, and $E$ and $r$ unchanged, the peak moves to 753 K and the rise takes 0.68 s. The kinetics have become a hundred times faster at any given temperature, yet the transformation still takes a large part of a second.

A thicker layer shows how widely the two times are separated. For a sudden step of the base temperature $t_{99}\propto L^2$, so it would equal the 0.35 s crystallization time at

$$L=10\ \text{nm}\times\sqrt{\frac{0.35\ \text{s}}{0.72\times10^{-9}\ \text{s}}}\approx0.2\ \text{mm}$$

for the same $\kappa$ and $C$. This compares two times and is not a limit for uniform heating. The heat of crystallization, estimated in part 4, already makes the top of a 0.1 mm layer several kelvin warmer than its base during the ramp.

### 4. What surrounds the film

**Ramp lag.** In a steady ramp every depth warms at the rate $r$, so $\partial^2T/\partial x^2=r/D$. With an insulated top, $\partial T/\partial x=-(r/D)(L-x)$. Integrating over the film gives a top that is cooler than the base by $rL^2/(2D)=1.8\times10^{-8}$ K.

**Lamp flux.** A larger difference arises if the lamp heats the top electrode and all the heat for the wafer passes through the film. Let the wafer have thickness $d=0.75$ mm, heat capacity $C_s=2$ MJ/(m³ K) and emissivity $\epsilon=0.7$, again rough values. The flux $J$ must warm the wafer and replace the radiation from its back, where $\sigma$ is the Stefan–Boltzmann constant:

$$J=C_s\,d\,r+\epsilon\sigma T_a^4=17\ \text{W/cm}^2.$$

The temperature drop is $JL/\kappa=1.7$ mK across the film. Each electrode contact is given a rough thermal resistance $R=10$ m² K/GW, which equals $L/\kappa$. The bottom electrode is taken to be at the temperature of the wafer surface. The drop from top electrode to wafer is then $J(L/\kappa+2R)=5.2$ mK. Since $d\ln k/dT=E/T^2$, which is 0.030 per kelvin here, even this larger drop changes the rate by only $1.6\times10^{-4}$ of its value. The same flux also has to cross the wafer. With the silicon conductivity $\kappa_s=40$ W/(m K) used below, the front is warmer than the back by $C_srd^2/(2\kappa_s)+\epsilon\sigma T_a^4d/\kappa_s=1.4+0.4=1.8$ K at the end of the ramp. This leaves the film uniform, but it shifts the rate by about 6 % if the temperature is read at the back.

**Heat of crystallization.** Suppose the transformation releases a rough $h=0.3$ eV per formula unit, uniformly through the film. The power density is $hk(1-X)/V$. At 873 K it is at most $q=hk/V$, the value for a film that has not yet begun to crystallize. If heat released at this largest rate leaves through the base, the flux at height $x$ is $q(L-x)$, and the top becomes warmer than the wafer surface by

$$\int_0^L\frac{q(L-x)}{\kappa}\,dx+qLR=qL\left(\frac{L}{2\kappa}+R\right)=6\times10^{-7}\ \text{K}.$$

This difference would reach 1 K if all the heat were released at a steady rate within about 200 ns. With no heat escaping from the film, its rise would be $h/(9k_B)\approx390$ K.

The wafer warms as well. Once spread through it, the released heat raises its temperature by $hL/(VC_sd)=9$ mK, which is much more than the difference across the film but still changes the rate by only about $3\times10^{-4}$ of its value. In a fast release the heat stays near the silicon surface. With the silicon conductivity used below, the total rise at the top reaches 1 K for a steady release lasting about 4 µs. Self-heating is therefore small if the transformation is spread over much more than a few microseconds. A grain that converts within nanoseconds would need its own heat-flow calculation.

**The stack.** Now include the contacts and a 10 nm top electrode of heat capacity $C_e=0.04$ J/(m² K) per area. Divide the stack into cells with heat capacities $c_i$, so that $c_i\,dT_i/dt=-\sum_jK_{ij}T_j$, with temperatures measured from that of the wafer. The time constants are the eigenvalues of the matrix with elements $(K^{-1})_{ij}c_j$, and their sum is its trace, $\sum_i(K^{-1})_{ii}c_i$. Here $(K^{-1})_{ii}$ is the temperature of cell $i$ per unit heat flux fed into it, which is the thermal resistance from that cell to the wafer. Therefore

$$\sum_n\tau_n=\int_0^LC\left(R+\frac{x}{\kappa}\right)dx+C_e\left(\frac{L}{\kappa}+2R\right)=0.55+1.20=1.75\ \text{ns}.$$

All the $\tau_n$ are positive, so this is an upper bound on the slowest. Numerical diagonalization gives 1.53 ns for the slowest itself. The stack as a whole does not settle within 1 ns, although its time is still negligible beside 0.35 s.

**The wafer.** Silicon is not a perfect reservoir for a sudden step. If heat $Q$ per area is deposited on its surface at $t=0$, then

$$\delta T=\frac{Q}{C_s\sqrt{\pi D_st}}\,e^{-z^2/(4D_st)}$$

at depth $z$. This solves the diffusion equation, has no flux through $z=0$ and contains the heat $Q$. For a rough silicon conductivity of 40 W/(m K), with $Q=CL\,\Delta T$ exchanged all at once, the surface change after 1 ns is 7 % of $\Delta T$. The finite time the film needs to exchange its heat makes the change at 1 ns slightly larger, 7.7 % with perfect contact and 8.5 % with the contact resistance $R$. At earlier times the contact makes it smaller instead. The fixed base of part 2 thus isolates the delay inside the film. It is not an upper bound for a cold film placed on a hot wafer. There the silicon surface recovers only as $t^{-1/2}$ until the heat has spread through the wafer, which ends up cooler by $CL\,\Delta T/(C_sd)=14$ mK. Over 0.35 s, without a response of the lamp, this costs about 0.15 ms of annealing. That is still a small loss, and it comes from cooling the wafer, not from slow diffusion in the film.

Across the whole wafer, the insulated-face formula gives $d^2/(\pi^2D_s)=2.85$ ms. Exchange with the surroundings is slower still. Under constant lamp power $P$ per area, $C_sd\,dT/dt=P-2\epsilon\sigma T^4$, where the factor 2 counts both faces. A small deviation from $T_a$ decays at the rate $8\epsilon\sigma T_a^3/(C_sd)$, which corresponds to 7.1 s. In this model the slow thermal step is the radiative balance of the wafer.

### Reading the result for a real film

The chosen conductivity, thickness and temperature are in the range of thin hafnia capacitors, but $\kappa$ depends on density and structure, and a value of 0.5 W/(m K) doubles the film times. What surrounds the film matters more: with the assumed contacts and top electrode together, and the wafer surface held at a fixed temperature, the slowest time grows from 0.15 to 1.5 ns. Real crystallization also involves nucleation and growth, which a first-order rate does not describe, so the 0.35 s is a model time. The conclusion needs crystallization to be slow compared with nanoseconds. Neglecting self-heating also requires the heat to be released over much more than a few microseconds, without short local bursts. Under those conditions, thermal equilibration inside the film does not limit crystallization in a seconds-long anneal.
